# Comment: a nonlinear core correction does not replace Ga 3d semicore states

## The argument under review

The manuscript proposes to treat GaN with a norm-conserving gallium pseudopotential that keeps the 3d shell in the core and carries a nonlinear core correction (NLCC). Its reasoning has three parts. (a) The energy is a functional of the density, and NLCC puts the core density $n_c$ back by replacing $E_{xc}[n_v]$ with $E_{xc}[n_c+n_v]$, so the interaction of the 3d shell with nitrogen is restored. (b) The coupling of Ga 3d to N 2s can be ignored beyond that, because both levels are filled. (c) As evidence, switching NLCC on raises the energy of a Ga–N contact by an amount that grows as the bond shortens, which the manuscript identifies with closed-shell repulsion.

The observation in (c) is correct and so is half of (b), but the conclusion does not follow. The flaw in (a) is that the Kohn–Sham energy also contains the kinetic energy of orthonormal orbitals. Making a neighbour's valence orbital orthogonal to the core changes that energy, so it is not the sum of the free-atom core and valence kinetic energies, and NLCC acts on $E_{xc}$ alone. The analysis below uses a two-level model whose parameters are computed; the values and checks are in the numerical output after this comment.

## Model and conventions

The atoms are nonrelativistic, spherical, spin-unpolarized LDA atoms (Slater exchange, VWN correlation); the radial solver was tested against hydrogenic levels and the LDA virial theorem. The levels are $\varepsilon_d=-20.033$ eV for Ga 3d and $\varepsilon_s=-18.399$ eV for N 2s, 1.634 eV apart. These are Kohn–Sham eigenvalues without relativity, self-interaction correction or charge transfer, and they are not binding energies.

Ga is at the origin and N at distance $R$ along $z$. The orbitals are $s$ (N 2s, positive in its outer lobe) and $d$ (Ga $3d_{z^2}$, positive along $z$). The Hamiltonian is $h=T+v$, where $v$ is the Kohn–Sham potential of the superposed atomic densities $n_0=n_{\rm Ga}+n_{\rm N}$. Nuclear and Hartree potentials add, exchange–correlation does not, so $v=v_{\rm Ga}+v_{\rm N}+\delta v_{xc}$ with $\delta v_{xc}=v_{xc}[n_0]-v_{xc}[n_{\rm Ga}]-v_{xc}[n_{\rm N}]$. With $(T+v_{\rm N})s=\varepsilon_s s$ and $(T+v_{\rm Ga})d=\varepsilon_d d$,

$$H_{ss}=\varepsilon_s+\langle s|v_{\rm Ga}+\delta v_{xc}|s\rangle,\quad H_{dd}=\varepsilon_d+\langle d|v_{\rm N}+\delta v_{xc}|d\rangle,\quad H_{sd}=\varepsilon_sS+\langle s|v_{\rm Ga}+\delta v_{xc}|d\rangle,$$

with $S=\langle s|d\rangle$. No self-consistency is done, and N 2p and Ga 3s, 3p, 4s, 4p are not in the basis. The distance $R=2.0$ Å is a round value of the rough size of the GaN bond; the mean 3d radius is 0.427 Å. The overlap and $T_{sd}=\langle s|T|d\rangle$ from real-space quadrature were tested against momentum-space integrals.

## Point 1: two filled levels repel through overlap

Call the diagonal elements $\alpha_s,\alpha_d$, with $\Delta=\alpha_s-\alpha_d$, mean $m=(\alpha_s+\alpha_d)/2$, and $W=H_{sd}-Sm$. A shift of the energy zero by $c$ adds $cS$ to both $H_{sd}$ and $Sm$, so $W$ does not depend on it. Put $E=m+x$. Then $\alpha_s-E=\Delta/2-x$, $\alpha_d-E=-\Delta/2-x$, $H_{sd}-ES=W-xS$, and $\det(H-E\mathbf S)=0$ reads

$$x^2-\tfrac{\Delta^2}{4}-(W-xS)^2=(1-S^2)x^2+2SWx-\left(W^2+\tfrac{\Delta^2}{4}\right)=0 .$$

A quarter of the discriminant is $S^2W^2+(1-S^2)(W^2+\Delta^2/4)=W^2+(1-S^2)\Delta^2/4$, so

$$E_\pm=m+\frac{-SW\pm\sqrt{W^2+(1-S^2)\Delta^2/4}}{1-S^2}.\tag{1}$$

With two electrons in each level the roots cancel in the sum, and since $2m=\alpha_s+\alpha_d$,

$$P\equiv 2(E_++E_--\alpha_s-\alpha_d)=-\frac{4SW}{1-S^2}.\tag{2}$$

At $S=0$ the levels still split, but $P=0$: this is the true half of claim (b). For $S\neq0$ an energy $P$ remains that does not depend on $\Delta$ at fixed $W$ and is positive when $SW<0$, a sign that is computed here rather than proved. At 2.0 Å, $S=0.04776$ and the mean of $H_{ss}=-19.758$ eV and $H_{dd}=-20.250$ eV is $-20.004$ eV, so $W=-1.7117+0.04776\times20.004=-0.7563$ eV and

$$P=\frac{4\times0.04776\times0.7563}{1-0.00228}=0.145\ \text{eV}.$$

To see where $P$ resides, write the density of the determinant built from $s$ and $d$. It is $n=2\sum_{ij}\phi_i(\mathbf S^{-1})_{ij}\phi_j$, where $\mathbf S^{-1}$ has diagonal $1/(1-S^2)$ and off-diagonal $-S/(1-S^2)$. Subtracting $2s^2+2d^2$,

$$\delta n=\frac{2\left[S^2(s^2+d^2)-2S\,s\,d\right]}{1-S^2},\qquad\int\delta n\,d^3r=\frac{2(2S^2-2S^2)}{1-S^2}=0 .$$

Charge leaves the region where $2S\,s\,d>S^2(s^2+d^2)$, which requires $S\,s\,d>0$ and the ratio $|s/d|$ between about $|S|/2$ and $2/|S|$, and accumulates elsewhere, where one orbital dominates or $S\,s\,d<0$. For any one-electron operator $O$ the same algebra gives $2\,{\rm Tr}(\mathbf S^{-1}O)-2O_{ss}-2O_{dd}=-4S\,[O_{sd}-S(O_{ss}+O_{dd})/2]/(1-S^2)$. For $O=h$ this is Eq. (2), because ${\rm Tr}\,\mathbf S^{-1}H=E_++E_-$. Splitting $h=T+v$ gives $P=\Delta T+\int v\,\delta n$. With $T_{ss}=64.32$, $T_{dd}=355.77$ and $T_{sd}=0.1808$ eV, the bracket is $0.1808-0.04776\times210.05=-9.851$ eV, so $\Delta T=4\times0.04776\times9.851/0.99772=1.886$ eV. Quadrature of $v\,\delta n$ gives $-1.741$ eV, and the sum was tested against $P$. The positive part of $P$ is kinetic, dominated by the large $T_{dd}$ of the compact shell.

The band term is also the total-energy cost, up to known remainders. The nuclear attraction is linear in $n$ and the Hartree energy quadratic, so

$$\Delta E=P+\tfrac12\iint\frac{\delta n(\mathbf r)\,\delta n(\mathbf r')}{|\mathbf r-\mathbf r'|}+\left(E_{xc}[n_0+\delta n]-E_{xc}[n_0]-\int v_{xc}\,\delta n\right).$$

The Hartree term is non-negative because the Fourier kernel $4\pi/k^2$ is positive. The last bracket is computed as $-1.0\times10^{-4}$ eV, under a thousandth of $P$. Hence $\Delta E\ge P-1.0\times10^{-4}$ eV, a lower bound, and the exchange–correlation term beyond first order in $\delta n$ contributes next to nothing to this energy. The non-additive potential $\delta v_{xc}$ is a separate matter: it enters $P$ itself, through $H$.

## Point 2: the two-level model in zinc blende

Take one $s$ and five $d$ Bloch sums, nearest-neighbour $sd\sigma$ coupling, degenerate $d$ levels, and no $s$–$s$ or $d$–$d$ hopping, crystal-field splitting or three-centre terms. An $s$ orbital couples to the $d$ function that is axially symmetric about the bond, so for a bond vector $\mathbf b$ the overlap with $d_m$ is $S\,c_m(\hat{\mathbf b})$, $c_m=\sqrt{4\pi/5}\,Y_{2m}$ (real harmonics), and $H_{sd}$ carries the same factor. The Bloch elements are $S\gamma_m$ and $H_{sd}\gamma_m$ with $\gamma_m=\sum_{\mathbf b}e^{i\mathbf k\cdot\mathbf b}c_m(\hat{\mathbf b})$. The $d$ blocks of $H$ and $\mathbf S$ are multiples of the unit matrix, so a unitary rotation that makes $\gamma/|\gamma|$ the first $d$ function leaves them unchanged. Four $d$ levels then stay at $\alpha_d$, and one pair obeys Eq. (1) with $S_k=f_kS$, $W_k=f_kW$, $f_k=|\gamma|$. The addition theorem $\sum_mc_m(\hat{\mathbf b})c_m(\hat{\mathbf b}')=P_2(\hat{\mathbf b}\cdot\hat{\mathbf b}')$, with $P_2(1)=1$ and $P_2(-\tfrac13)=\tfrac12(\tfrac13-1)=-\tfrac13$ for tetrahedral bonds, gives

$$f_k^2=4-\tfrac13\left(|g_k|^2-4\right)=\frac{16-|g_k|^2}{3},\qquad g_k=\sum_{\mathbf b}e^{i\mathbf k\cdot\mathbf b},$$

since the twelve terms with $\mathbf b\ne\mathbf b'$ have phases that sum to $|g_k|^2-4$. The bonds are $\tfrac a4(1,1,1)$, $\tfrac a4(1,-1,-1)$, $\tfrac a4(-1,1,-1)$, $\tfrac a4(-1,-1,1)$. At $\Gamma$, $g=4$ and $f^2=0$. At $X=\tfrac{2\pi}a(1,0,0)$ the phases are $i,i,-i,-i$, so $g=0$ and $f^2=16/3$. At $L=\tfrac\pi a(1,1,1)$ they are $e^{3i\pi/4}$ once and $e^{-i\pi/4}$ three times, so $|g|=|-1+3|=2$ and $f^2=4$. The differences $\mathbf b-\mathbf b'$ are lattice vectors, whose phases average to zero over the zone, so $\langle f^2\rangle=4$. The repulsion per cell, $\langle-4f^2SW/(1-f^2S^2)\rangle$, therefore lies between $-16SW$ and $-16SW/(1-16S^2/3)$. Here $-16SW=0.578$ eV, the upper factor is 1.012, and diagonalization on a $6\times6\times6$ mesh gives 0.584 eV.

The lattice model takes the pair's $S$ and $W$ and sets $\alpha_s,\alpha_d$ to the free-atom levels. At $X$: $S_k=0.1103$, $W_k=-2.309\times0.7563=-1.747$ eV, $1-S_k^2=0.9878$, $m=-19.216$ eV, the root is $\sqrt{3.051+0.9878\times0.667}=1.926$ eV and $-S_kW_k=0.193$ eV. Then $E_+=-19.216+2.119/0.9878=-17.07$ eV and $E_-=-19.216-1.733/0.9878=-20.97$ eV. The upper level rises by 1.328 eV, the lower falls by 0.938 eV, and twice the difference, 0.780 eV, is the repulsion at $X$. The splitting grows from 1.63 eV at $\Gamma$ to 3.47 eV at $L$ and 3.90 eV at $X$. These formulas were tested against $6\times6$ diagonalization at these points and at random $\mathbf k$. The splittings depend on the choice of $\Delta$, and the pair's own diagonal elements differ by $-19.758+20.250=0.49$ eV rather than 1.63 eV, so they are model values; the repulsion was tested to be unchanged when $\Delta$ is altered at fixed $W$.

## Point 3: separating hybridization from orthogonality

Drop the index $k$. Dividing the secular equation $(\alpha_s-E)(\alpha_d-E)=(H_{sd}-ES)^2$ by $\alpha_d-E$ gives an equation for the $s$ level alone, $E=\alpha_s+\Sigma(E)$ with $\Sigma=(H_{sd}-ES)^2/(E-\alpha_d)$. Define $U=H_{sd}-\alpha_dS=W+S\Delta/2$. Then $H_{sd}-ES=U-(E-\alpha_d)S$, and expanding the square,

$$\Sigma(E)=\frac{U^2}{E-\alpha_d}-2US+S^2(E-\alpha_d).\tag{3}$$

The pole supplies the second root; both roots were tested against $E_\pm$ at $X$. The remaining terms are of Phillips–Kleinman type and describe a frozen core to which the valence orbital is orthogonalized. To show this, drop the pole: $E-\alpha_d=\Delta-2US+S^2(E-\alpha_d)$, or

$$\varepsilon_\perp=\alpha_d+\frac{\Delta-2US}{1-S^2}.\tag{4}$$

The orbital $s_\perp=(s-Sd)/\sqrt{1-S^2}$ has energy $(\alpha_s-2SH_{sd}+S^2\alpha_d)/(1-S^2)$. Subtracting $\alpha_d$ turns the numerator into $\Delta-2SH_{sd}+2S^2\alpha_d=\Delta-2US$, which is Eq. (4). Further,

$$2(\varepsilon_\perp-\alpha_s)=\frac{2\left[\Delta-2US-\Delta(1-S^2)\right]}{1-S^2}=-\frac{4S(U-S\Delta/2)}{1-S^2}=P .$$

An all-electron frozen core with orthogonalized valence thus holds the whole repulsion in this model. The reason is that $s_\perp$ and $d$ span the same space as the two eigenstates, so the determinant is the same. This fails once the two levels are unequally occupied with $U\neq0$, since then more than the trace $E_++E_-$ enters, and in general also once an empty level couples to $d$ or, for $U\neq0$, to $s_\perp$, unless these two couplings happen to cancel.

For $U\neq0$ the frozen core does not have the levels or their character. In the orthonormal basis $(s_\perp,d)$ the off-diagonal element is $\langle d|h|s_\perp\rangle=(H_{sd}-S\alpha_d)/\sqrt{1-S^2}=U/\sqrt{1-S^2}$, and diagonalizing the $2\times2$ matrix by a rotation through $\theta$ gives the upper state a $d$ weight

$$|\langle d|\psi_+\rangle|^2=\sin^2\theta,\qquad\tan2\theta=\frac{2|U|}{\sqrt{1-S^2}\,(\varepsilon_\perp-\alpha_d)} .$$

At $X$, $U=-1.657$ eV, $-2US=0.366$ eV, $\varepsilon_\perp-\alpha_d=(1.634+0.366)/0.9878=2.024$ eV, and $\varepsilon_\perp-\alpha_s=0.390$ eV $=1.328-0.938$ eV. Also $\tan2\theta=3.334/2.024=1.647$, $\cos2\theta=0.519$, and the weight is $(1-0.519)/2=0.24$; at $L$ it is 0.22 and at $\Gamma$ zero. For $\Delta\gg|U|$, evaluating Eq. (3) at $E=\alpha_s$ gives a pole term $U^2/\Delta$ to leading order, and for small $S$ the weight is about $U^2/\Delta^2$. It falls with growing $\Delta$ at fixed $U$; at fixed $W$, where $U=W+S\Delta/2$ changes with $\Delta$, it tends instead to about $S^2/4$. At $\Delta=0$ with $US<0$, $\tan2\theta=\sqrt{1-S^2}/|S|$, so the weight is $(1-|S|)/2$ however small $U$ is.

In a pseudopotential the valence orbital is not orthogonalized to a 3d orbital; the $l=2$ channel stands in for that. Norm conservation matches the logarithmic derivative and its first energy derivative at a reference energy $E_0$. The simplest model of such a channel keeps the value and slope of $\Sigma$ at $E_0$ and has no pole or curvature of its own. The last two terms of Eq. (3) are linear in $E$ and are reproduced without error. For the pole, with $y=E-\alpha_d$ and $y_0=E_0-\alpha_d$,

$$\frac1y-\frac1{y_0}+\frac{y-y_0}{y_0^2}=\frac{y_0^2-2yy_0+y^2}{y\,y_0^2},\qquad\Sigma-\Sigma_{\rm lin}=\frac{U^2}{E-\alpha_d}\left(\frac{E-E_0}{E_0-\alpha_d}\right)^2 .\tag{5}$$

The squared ratio is the fraction of the pole term that this model misses. It vanishes for a deep core, $\alpha_d\to-\infty$, and tends to one as $E\to\alpha_d$. With $E_0$ at the Ga 4p level, $-2.766$ eV, and $E=E_+(X)$: $y_0=17.267$ eV, $y=2.962$ eV, the pole term is $2.746/2.962=0.927$ eV, the fraction is $(14.305/17.267)^2=0.686$, and the error is 0.636 eV out of $\Sigma(E_+)=1.328$ eV (tested by finite differences). Solving $E=\alpha_s+\Sigma(E_0)+\Sigma'(E_0)(E-E_0)$ gives $E_{\rm lin}-\alpha_s=(0.7344-0.00296\times15.633)/(1-0.00296)=0.690$ eV. This is 0.638 eV below $E_+$ and 0.300 eV above $\varepsilon_\perp$. The excess is the retained part of the pole: $\Sigma_{\rm lin}$ exceeds the Phillips–Kleinman terms by $U^2(2y_0-y)/y_0^2$, which at $y=2.324$ eV is $2.746\times32.21/298.1=0.297$ eV, or 0.300 eV after division by $1-S^2$. No $d$ level drops to compensate it. A real $d$ channel has its own curvature, so this model fixes neither the sign nor the size of an actual potential's error.

## Point 4: what NLCC changes

Let $f(n)=n\varepsilon_{xc}(n)$, $v_{xc}=f'$, $F[n]=\int f$. Let $n_c$ be the Ga core (argon core and 3d), $n_A$ the Ga 4s²4p¹ density and $n_B$ the N 2s²2p³ density. All-electron densities are used everywhere, without pseudization. With NLCC the energy is $F[n_c+n_v]$, and bringing in the neighbour changes it by $F[n_c+n_A+n_B]-F[n_c+n_A]=F[n_A+n_B]-F[n_A]+A$, which defines the part due to the core,

$$A=\int\left[f(n_c+n_A+n_B)-f(n_A+n_B)-f(n_c+n_A)+f(n_A)\right]d^3r .$$

Without NLCC, the screened atomic potential contains $f'(n_c+n_A)$ and the unscreening removes $f'(n_A)$, so the difference stays in the ionic potential as a fixed term. The energy is $F[n_v]+\int[f'(n_c+n_A)-f'(n_A)]n_v$, and the neighbour changes it by $F[n_A+n_B]-F[n_A]+B$ with

$$B=\int\left[f'(n_c+n_A)-f'(n_A)\right]n_B\,d^3r .$$

Apply the fundamental theorem of calculus at each point, twice for $A$ and once for $B$, writing $n_B=\int_0^{n_B}db$:

$$A=\int d^3r\int_0^{n_c}\!da\int_0^{n_B}\!db\,f''(n_A+a+b),\qquad B=\int d^3r\int_0^{n_c}\!da\int_0^{n_B}\!db\,f''(n_A+a).$$

For exchange, $f'=-Cn^{1/3}$ with $C=(3/\pi)^{1/3}$ in Hartree units, so $f''=-\tfrac C3n^{-2/3}<0$ and $f'''=\tfrac{2C}9n^{-5/3}>0$. With VWN correlation included, $f''$ was tested to be negative and increasing on a logarithmic grid from atomic-tail to nuclear densities. A negative $f''$ makes $A<0$; an increasing $f''$ makes $f''(n_A+a+b)>f''(n_A+a)$ and so $A>B$. Hence

$$B<A<0\tag{6}$$

for any non-negative densities in that range with $n_c$ and $n_B$ overlapping, a smooth partial core included. The proof is for fixed densities and a spin-unpolarized LDA whose $f''$ is negative and increasing, as tested here for Slater exchange with VWN correlation. It does not cover a piecewise parametrization such as Perdew–Zunger, whose $f''$ is discontinuous at $r_s=1$, nor gradient-corrected functionals. At 2.0 Å, $A=-0.396$ eV and $B=-0.540$ eV. Between 1.9 and 2.1 Å the slopes are $dA/dR=+1.40$ and $dB/dR=+1.89$ eV/Å, both attractive, while $dP/dR=-0.58$ eV/Å is repulsive; the opposite trends of $A$ and $P$ were tested.

This accounts for observation (c). Turning NLCC on changes the energy by $A-B>0$, with slope $1.398-1.886=-0.49$ eV/Å: it removes an excess attraction. By Eq. (6), $A-B<|B|$, so the core–neighbour term stays attractive. The numbers show a near equality that could seem to support the manuscript: at 2.0 Å, $A-B=0.1444$ eV and $P=0.1448$ eV. It does not hold as an identity, since the pairs are 0.201 and 0.214 eV at 1.9 Å and 0.104 and 0.097 eV at 2.1 Å, so the curves cross. The two also count different electrons: $A-B$ involves the whole Ga core and N valence, $P$ the 2s–3d pair alone. The bookkeeping settles the matter. An all-electron treatment contains both an $A$ term and a $P$ term. Their sum is not the net core–neighbour energy, because $A$ involves the whole Ga core while $P$ leaves out the orthogonality of N 2s to the Ga 1s–3p shells. NLCC moves $B$ to $A$ and is used up in doing so; whether $P$ is present depends on the $d$ orbital or the $d$ projector. These terms are not a bond energy, and the N 2p–Ga 3d overlap is not computed.

The effect on the 2s level is, to first order and without self-consistency, the expectation value of the functional derivative of $A-B$:

$$\delta=\langle s|\,f'(n_c+n_A+n_B)-f'(n_A+n_B)-f'(n_c+n_A)+f'(n_A)\,|s\rangle .$$

The potential equals $\int_0^{n_c}[f''(n_A+a+n_B)-f''(n_A+a)]\,da>0$, so $\delta>0$. Per neighbour $\delta=0.037$ eV, tested against a finite difference of $A-B$ in the 2s occupation, and the pairwise estimate for four neighbours is $4\delta=0.15$ eV, relative to linear unscreening. This shift belongs to the diagonal element $\alpha_s$, not to the coupling: the pair's $H_{ss}$ is already evaluated with the full nonlinear $v_{xc}$, while the lattice model sets $\alpha_s$ to the free-atom level and measures every push from it. Even if it were credited to the $s$–$d$ coupling it would not fit: the required push is 0, 1.06 and 1.33 eV at $\Gamma$, $L$ and $X$, and the projector model's deficit at $X$ is 0.64 eV, while the on-site $4\delta$ is the same at all three points. Three-centre elements of the NLCC potential, neglected here, would add some $\mathbf k$ dependence. They would leave it a local, energy-independent operator, which in the remaining one-orbital basis gives one level per $\mathbf k$ instead of six, with no pole as in Eq. (3) and no 3d component.

## Requested changes

Claim (a) should be restricted to the exchange–correlation energy, and claim (b) to the sum of the filled levels for orthogonal orbitals, since the levels themselves still shift and mix. The positive energy change in (c) should be reported as the step from $B$ to $A$. For the N 2s band, its $d$ character and the 3d-derived levels, the 3d shell should be in the valence, because a linearized channel has neither the pole of Eq. (3) nor a 3d component; with $E_0$ at the Ga 4p level the missed fraction in Eq. (5) is about two thirds at $X$ in this model, a value that depends on the choice of $E_0$ and $\Delta$ and is not an estimate for an actual pseudopotential. If the shell is kept in the core for total energies, the manuscript should test the $l=2$ channel directly, by comparing pseudo and all-electron logarithmic derivatives over the energy range of the N 2s band and by comparing energy against bond length with a 3d-in-valence calculation. Where the filled shell lies so deep that $[(E-E_0)/(E_0-\alpha_d)]^2$ and $U^2/\Delta^2$ are both small, a frozen core with a good projector and NLCC is consistent with this analysis for the valence level, the projector supplying orthogonality and NLCC the exchange–correlation nonlinearity. For total energies $2U^2/\Delta$ must also be small compared with $P$, because the linearized model keeps part of the pole term while no $d$ level drops to compensate it.

## Calculated quantities

```
Hartree = 27.2114 eV, bohr = 0.52918 angstrom
LDA Ga 3d level = -20.033 eV
LDA N 2s level = -18.399 eV
LDA Ga 4s, 4p levels = -8.926, -2.766 eV
Delta = e(2s)-e(3d) = 1.634 eV
<r> of Ga 3d = 0.427 angstrom
T_ss, T_dd = 64.32, 355.77 eV
pair at R = 2.0 angstrom:
  S = 0.04776 (dimensionless)
  H_ss, H_dd, H_sd = -19.758, -20.250, -1.7117 eV
  T_sd = 0.1808 eV
  W = -0.7563 eV
  kinetic part dT = 1.8861 eV
  potential part dV = -1.7413 eV
  second-order xc remainder = -1.02e-04 eV
  NLCC shift of 2s, delta = 0.0374 eV, 4 delta = 0.1496 eV
R = 1.9 angstrom: S = 0.05614, W = -0.9492 eV, P = 0.2138 eV
   A = -0.5596 eV, B = -0.7610 eV, A-B = 0.2014 eV
R = 2.0 angstrom: S = 0.04776, W = -0.7563 eV, P = 0.1448 eV
   A = -0.3957 eV, B = -0.5401 eV, A-B = 0.1444 eV
R = 2.1 angstrom: S = 0.04040, W = -0.6009 eV, P = 0.0973 eV
   A = -0.2799 eV, B = -0.3839 eV, A-B = 0.1039 eV
dP/dR = -0.583 eV/angstrom
dA/dR = 1.398 eV/angstrom
dB/dR = 1.886 eV/angstrom
Gamma: f^2 = 0.0000, S_k = 0.0000, U_k = 0.000 eV
   E+ = -18.399 eV, E- = -20.033 eV, splitting = 1.634 eV
   E+ - a_s = 0.000 eV, E- - a_d = 0.000 eV, d weight = 0.000
   frozen orthogonal level - a_s = 0.0000 eV, repulsion = -0.0000 eV
L: f^2 = 4.0000, S_k = 0.0955, U_k = -1.435 eV
   E+ = -17.337 eV, E- = -20.803 eV, splitting = 3.466 eV
   E+ - a_s = 1.062 eV, E- - a_d = -0.770 eV, d weight = 0.222
   frozen orthogonal level - a_s = 0.2916 eV, repulsion = 0.5832 eV
X: f^2 = 5.3333, S_k = 0.1103, U_k = -1.657 eV
   E+ = -17.071 eV, E- = -20.971 eV, splitting = 3.900 eV
   E+ - a_s = 1.328 eV, E- - a_d = -0.938 eV, d weight = 0.240
   frozen orthogonal level - a_s = 0.3900 eV, repulsion = 0.7800 eV
repulsion per cell, 6x6x6 mesh = 0.5837 eV; -16SW = 0.5779 eV
X: Sigma(E0 = Ga 4p) = 0.7344 eV, slope = 0.00296
X: Sigma(E+) = 1.3278 eV, linearization error = 0.6358 eV
X: linearized-projector level - a_s = 0.6901 eV
```
